# Thermal intermodulation in a class-A transistor under two-tone drive

Two equal tones make the dissipated power of a transistor vary at their difference frequency. The channel temperature follows, the gain follows the temperature, and the varying gain puts third-order sidebands beside the tones. For a class-A stage, the thermal sidebands relative to a carrier are, to third order in the drive,

$$X=\tfrac12\,\alpha P_b Z_c(\Delta)\ \text{(upper)},\qquad X^*\ \text{(lower)},\qquad Z_c=\frac{Z}{1+\beta P_0 Z}.$$

Here $\Delta=\omega_2-\omega_1>0$ is the tone spacing, $Z(\Delta)$ the thermal impedance, $P_b$ the beat amplitude of the dissipated power and $P_0$ the quiescent dissipation. The coefficients $\alpha,\beta\ge 0$ are the fractional losses of transconductance and of bias current per kelvin.

The magnitude $|X|$ falls steadily as the spacing grows. The total sideband need not fall, because it also contains an electronic part. In the layered device treated below, heated along a narrow strip, the thermal part fades over many decades of frequency.

## From drive to heat

The gate voltage is $v=V(\cos\omega_1t+\cos\omega_2t)$. Let $\theta$ be the deviation of the temperature from its hot quiescent value, averaged over the heated strip. The signal current is $i=g_0(1-\alpha\theta)v$ and the bias current is $I_0(1-\beta\theta)$. The supply holds the drain at $V_D$ for slow variations, and the load $R_L$ carries only the signal current, so the drain voltage is $V_D-R_Li$. Multiplying voltage by total current gives

$$p=(V_D-R_Li)\,[I_0(1-\beta\theta)+i]$$
$$\;\;=P_0-\beta P_0\theta+(V_D-R_LI_0)\,i+R_LI_0\beta\theta\, i-R_Li^2,$$

with $P_0=V_DI_0$. The load is chosen as $R_L=V_D/I_0$, which removes the term linear in $i$. Since $\theta$ is of second order in the drive, the term in $\theta i$ is of third order and does not affect the leading beat power.

At leading order $i=g_0v$, and the product of the cosines gives

$$R_Li^2=P_b\left[1+\cos\Delta t+\tfrac12\cos2\omega_1t+\tfrac12\cos2\omega_2t+\cos(\omega_1+\omega_2)t\right],$$

where $P_b=R_L(g_0V)^2$. The slow part of the dissipation, before bias feedback, is therefore

$$p_{\rm slow}=P_0-P_b(1+\cos\Delta t).$$

The minus sign means that this stage cools when the envelope is at its peak. Before bias feedback the supply power is fixed at this order, and more of it then leaves as signal.

## From heat to sidebands

With phasors multiplying $e^{i\Delta t}$, the beat temperature responds to the beat power and to the change of bias dissipation:

$$\theta_\Delta=Z(-P_b-\beta P_0\theta_\Delta)\quad\Rightarrow\quad \theta_\Delta=-\frac{P_bZ}{1+\beta P_0Z}=-P_bZ_c.$$

The gain factor $1-\alpha\theta$ thus contains $+\alpha P_b|Z_c|\cos(\Delta t+\varphi)$, where $\varphi$ is the phase of $Z_c$. Multiplying the upper tone by it uses

$$\cos(\Delta t+\varphi)\cos\omega_2t=\tfrac12\cos[(\omega_2+\Delta)t+\varphi]+\tfrac12\cos[(\omega_2-\Delta)t-\varphi].$$

The first term lies at $\omega_2+\Delta=2\omega_2-\omega_1$ and has relative phasor $\alpha P_bZ_c/2=X$. The lower tone gives, at $\omega_1-\Delta=2\omega_1-\omega_2$, the opposite phase and hence $X^*$. Since $P_b\propto V^2$, halving the tone voltage at fixed bias and load lowers $X$ by 12 dB relative to the carrier.

Heating at twice the carrier also contributes. The $2\omega_2$ part of the power has amplitude $P_b/2$, and mixing with the lower tone brings another factor of one half, so $\alpha P_bZ_c(2\omega_2)/4$ is added to the upper sideband. It is small as long as $|Z_c(2\omega_2)|\ll2|Z_c(\Delta)|$.

## Why wider spacing weakens the thermal part

Let power enter with a normalized spatial weight $s(\mathbf r)$, and let the gain respond to the temperature averaged with the same weight. Linear heat flow is then

$$C\,\partial_t\theta=-L\theta+s\,p,\qquad L=-\nabla\cdot\kappa\nabla,$$

with heat capacity $C$ per volume, conductivity $\kappa$, and a back face at fixed temperature. The operator $L$ is symmetric and positive. Its modes obey $L\phi_n=\lambda_nC\phi_n$ with $\int C\phi_n\phi_m\,dV=\delta_{nm}$. Projection on mode $n$ gives the amplitude $a_n=s_np/(\lambda_n+i\Delta)$, where $s_n=\int s\phi_n\,dV$. Averaging the temperature with $s$ supplies a second factor $s_n$:

$$Z=\sum_n\frac{s_n^2}{\lambda_n+i\Delta}=\sum_n\frac{R_n}{1+i\Delta\tau_n},\qquad R_n=\frac{s_n^2}{\lambda_n}\ge0,\quad\tau_n=\frac1{\lambda_n}.$$

In $|Z|^2$, two modes with times $a\ge b$ contribute, with positive weight and $x=\Delta^2$,

$$f=\frac{1+xab}{(1+xa^2)(1+xb^2)},$$
$$\frac{d\ln f}{dx}=\frac{ab}{1+xab}-\frac{a^2}{1+xa^2}-\frac{b^2}{1+xb^2}.$$

The function $u/(1+xu)$ increases with $u$, and $ab\le a^2$, so the first term cannot exceed the second. The third makes the derivative negative. Every pair decreases, and so does $|Z|$.

Bias feedback adds $\beta P_0\,s(\mathbf r)\int s\theta\,dV$ to $L\theta$. This term is symmetric and non-negative, so $Z_c$ has the same modal form and its magnitude also falls.

For one pole, $|Z|=R/\sqrt{1+\Delta^2\tau^2}$: the sideband is flat for $\Delta\tau\ll1$ and falls by 20 dB per decade for $\Delta\tau\gg1$. A device with many modes has no single response time.

## The impedance of a layered finger

Consider one finger in a periodic array with pitch $d$, width $W$ and heated strip length $\ell$. A surface flux $P/(\ell W)$ on the strip has the cosine series

$$q(x)=\frac{P}{dW}\sum_{m\ge0}\epsilon_m\,\mathrm{sinc}\!\left(\frac{k_m\ell}2\right)\cos k_mx,\qquad k_m=\frac{2\pi m}d,$$

with $\epsilon_0=1$, $\epsilon_{m>0}=2$ and $\mathrm{sinc}\,u=\sin u/u$.

Within a layer of thickness $h$, each component obeys $\theta''=\gamma^2\theta$ with $\gamma^2=k_m^2+i\Delta C/\kappa$. Let $y$ be the height above the bottom of the layer, $q_b$ the downward flux there, $\zeta_b$ the ratio of temperature to flux there, and $\zeta_0=1/(\kappa\gamma)$. The solution matching both bottom values is

$$\theta=q_b(\zeta_b\cosh\gamma y+\zeta_0\sinh\gamma y),$$
$$q=\kappa\frac{d\theta}{dy}=q_b\left(\cosh\gamma y+\frac{\zeta_b}{\zeta_0}\sinh\gamma y\right).$$

Their ratio at $y=h$ is the value at the top of the layer:

$$\zeta_{\rm top}=\frac{\zeta_b+\zeta_0\tanh\gamma h}{1+(\zeta_b/\zeta_0)\tanh\gamma h}.$$

Start with $\zeta_b=0$ at the fixed-temperature back, pass through the substrate, add the interface resistance, and pass through the upper layer to obtain $\zeta_m$. Averaging the surface temperature over the strip gives a second sinc factor:

$$Z=\frac1{dW}\sum_m\epsilon_m\,\mathrm{sinc}^2\!\left(\frac{k_m\ell}2\right)\zeta_m.$$

When heat penetrates much less than both the strip length and the upper layer in one beat, the flow is one-dimensional and

$$Z\to\frac1{\ell W\sqrt{i\Delta C\kappa}}.$$

The sideband then falls by only 10 dB per decade, and the temperature lags the power by 45°.

## How large: a GaN-on-SiC finger

The example uses rough parameters for an interior finger of a power transistor. The finger is 200 µm wide, with 40 µm pitch and a 1 µm heated strip. It has 1.5 µm of GaN on 100 µm of SiC. The supply is 28 V, the bias 30 mA, and the load 933 Ω per finger. With $g_0=40$ mS and $V=0.25$ V, each tone carries 10 mA, so

$$P_b=933\ \Omega\times(0.010\ \mathrm A)^2=93.3\ \mathrm{mW},\qquad P_0=840\ \mathrm{mW}.$$

The static thermal resistance is 83 K/W. With $\alpha=\beta=0.002$ /K the feedback term is 0.139, and $Z_c$ is about 73 K/W. The static limit is

$$X=\tfrac12(0.002\ \mathrm{K^{-1}})(0.0933\ \mathrm W)(72.8\ \mathrm{K/W})\approx0.0068,$$

or −43.4 dBc (decibels relative to a carrier).

The transistor also has an electronic cubic current $g_3v^3$. At $2\omega_2-\omega_1$ its amplitude is $\tfrac34g_3V^3$, so its relative sideband is

$$c=\frac{3g_3V^2}{4g_0}=-0.0141,$$

or −37.0 dBc, for the assumed $g_3=-12$ mS/V². The total sidebands are $c+X$ and $c+X^*$. With tone voltage, bias and load held fixed:

| Spacing | $\lvert Z_c\rvert$ (K/W) | Thermal (dBc) | Total (dBc) |
|---|---:|---:|---:|
| 100 Hz | 72.8 | −43.4 | −42.8 |
| 10 kHz | 53.4 | −46.0 | −40.7 |
| 100 kHz | 44.4 | −47.7 | −40.0 |
| 1 MHz | 35.9 | −49.5 | −39.3 |
| 10 MHz | 19.3 | −54.9 | −38.1 |
| 100 MHz | 9.1 | −61.4 | −37.5 |

The thermal part falls by 18 dB while the total rises by about 5 dB. At slow spacing the thermal gain expansion cancels part of the electronic compression: $-0.0141+0.0068=-0.0073$. At wide spacing the cancellation is lost.

The thermal sideband is 3 dB below its static value at 12.6 kHz, which corresponds to a response time $1/(2\pi f)$ of 12.6 µs. A single pole with the same static value and 3 dB point would give −81.3 dBc at 1 MHz, 32 dB below the layered result. The diffusion times $h^2C/\kappa$ suggest why: they are about 82 µs for the SiC and 48 ns for the GaN. Between the corresponding frequencies the substrate responds less and less, while the layers near the strip still follow the beat. The layers are not the only cause: heat spreading from a narrow strip also involves many time scales. With SiC throughout and no interface resistance, $|Z|$ still falls by only 11 dB between the static limit and 1 MHz.

For real $c$ the two sidebands have equal size. For complex $c$, expanding the squares gives

$$|c+X|^2-|c+X^*|^2=4\,\mathrm{Im}\,c\;\mathrm{Im}\,X.$$

In this model, unequal sidebands thus need both a thermal lag and an electronic phase shift, apart from a tiny difference caused by heating at twice the carrier (0.007 dB at 1 MHz spacing in this example). With $|c|$ unchanged and its phase set to 160°, the upper and lower sidebands at 100 kHz are −39.9 and −39.6 dBc.

Two numerical tests support the main steps. A time-domain integration with resolved carriers and one thermal pole, at a tenth of the example's tone voltage and $\Delta\tau=0.3$, 1 and 3, agreed with the sideband formula, including the $2\omega$ term. The largest deviation was 0.20 % of the thermal sideband. A finite-volume heat solution at 100 Hz, 100 kHz and 10 MHz agreed with the modal impedance within 0.11 %.

## What real devices change

The layer thicknesses, supply and thermal resistance are in the usual range for GaN-on-SiC power devices, but $\alpha$, $\beta$ and $g_3$ are assumed values. The result for the beat power also rests on class-A bias. In a stage biased nearer class B, the supply current follows the envelope. The beat power must then be recalculated and may change sign; $X$ scales with it. Charge trapping can act on similar time scales. The impedance of the bias network can also let the drain voltage follow the beat, especially at wide spacing, and so make the electronic part depend on spacing. Neither effect is included or sized here.

The other omissions can be sized one at a time, as changes of the thermal sideband:

- **Die attach.** A 20 µm solder layer with 50 W/(m K) adds 3.5 dB at 100 Hz and has no visible effect at 1 MHz. At 10 kHz it lowers the sideband by 0.25 dB. By the layer formula, a back resistance $r$ adds $r/[\cosh^2\gamma h+(r/\zeta_0)\sinh\gamma h\cosh\gamma h]$ to the uniform component $m=0$ at the top of the substrate. At 10 kHz this addition lags the power by about 220° and so opposes the rest. A flange and heat sink below the solder are not included. They add slower time constants, so in a packaged device the thermal sideband need not have reached its static value at 100 Hz.
- **Finger ends.** Heat spreading past the ends removes 1.0 dB at 100 Hz and 0.04 dB at 1 MHz.
- **Hot conductivity.** Reducing both conductivities to 0.79 of their values adds 1.3 to 1.6 dB between 100 Hz and 1 MHz. This factor follows from a $T^{-1.3}$ law at the channel temperature found with unreduced conductivity. The reduced conductivity heats the channel further, to about 430 K, where the factor is 0.77 and the increase about 0.2 dB larger. In the static limit the cooler substrate hardly changes this estimate. There the beat changes the heat flux by $-\kappa\nabla\theta-\kappa'(T)\,\theta\nabla T=-\nabla(\kappa\theta)$. If both layers follow the same power law and the interface resistance is neglected, the power fixes $\kappa\theta$ at the channel, so $\theta$ scales with $1/\kappa$ at the channel temperature. With the interface kept and $\kappa(T)$ varying through the layers, the increase is about 1.7 dB at 100 Hz, 10 kHz and 1 MHz. Uniform scaling to the channel value is then 0.04 dB too high at 100 Hz and about 0.2 dB too low at 10 kHz and 1 MHz.
- **Higher orders in the drive.** At full drive, for a single pole with $\Delta\tau=1$, these add 0.25 dB if the cubic current is left out. With the cubic current included, compression lowers the beat power and the net change is −0.16 dB, if the thermal part is taken as the difference between the carrier-relative sidebands with and without $\alpha$. The totals in the table are third-order values. Higher orders raise them by about 0.3 dB at 100 MHz and 0.8 dB at 100 Hz, where the cancellation is strongest.
- **Heating at twice a 2 GHz carrier.** This is 2.3 % of the beat term at 1 MHz spacing. It rises to about 9 % at 100 MHz, where the beat term is smaller. These figures are rough, because at 4 GHz heat penetrates only about 60 nm, about twice the phonon mean free path estimated below.

The drain voltage stays between 9.3 and 46.7 V, away from the knee and from breakdown in typical devices of this class. A single-path estimate of the phonon mean free path is 28 nm, or 3 % of the strip length. Phonons with longer paths make Fourier's law less secure near the strip than this figure suggests.

## What to do about it

Sweep the tone spacing at fixed tone amplitude, bias and base temperature, from below 1 kHz to at least tens of megahertz. Record both sidebands, with phase if possible. A total that rises with spacing does not rule out self-heating; in this example it results from self-heating.

Choose the thermal remedy by the signal's envelope frequencies. In this model a better die attach lowers the thermal sideband near 100 Hz but not at 1 MHz, where the layers close to the strip set the response. If $X$ opposes a clearly larger $c$, as here, reducing the thermal impedance alone raises the total sideband, so the electronic part must be corrected as well.

A predistorter meant to cancel the thermal part needs a range of time constants. One pole fitted at the 3 dB point would miss nearly all of this finger's thermal sideband at 1 MHz. The numerical output below gives the remaining values.

## Computed results

```
finger width 200 um, pitch 40 um, heated strip 1.0 um
GaN: 1.5 um, 130 W/(m K), 2.8 MJ/(m3 K)
SiC: 100 um, 330 W/(m K), 2.7 MJ/(m3 K)
GaN/SiC interface resistance 20 m2 K/GW
supply 28 V, bias 30 mA, load 933 ohm per finger
gm 40 mS, cubic coefficient -12 mS/V2
alpha 0.0020 /K, beta 0.0020 /K
tone: 0.25 V at gate, 10.0 mA at drain
quiescent dissipation P0 840 mW, beat power P_b 93.3 mW
static thermal resistance 83.0 K/W
quiescent rise 69.7 K above base at 350 K
static bias-feedback loop gain beta*P0*R 0.139
static Zc 72.8 K/W
static thermal sideband X 0.00680 = -43.4 dBc
electronic sideband c -0.01406 = -37.0 dBc
spacing_Hz  |Zc|_K/W  phase_deg  swing_K  thermal_dBc  total_dBc
    1e+02     72.84      -0.4     6.799      -43.4      -42.8
    1e+03     72.01      -4.0     6.721      -43.5      -42.6
    1e+04     53.40     -11.9     4.984      -46.0      -40.7
    1e+05     44.39      -6.8     4.144      -47.7      -40.0
    1e+06     35.91     -16.5     3.351      -49.5      -39.3
    1e+07     19.29     -26.0     1.800      -54.9      -38.1
    1e+08      9.09     -36.3     0.849      -61.4      -37.5
thermal sideband 3 dB down at spacing 12.6 kHz
matching response time 1/(2 pi f) 12.59 us
single pole with same 3 dB point, at 1 MHz: -81.3 dBc
single pole with same 3 dB point, at 10 MHz: -101.3 dBc
fast-limit slope of layered model -9.93 dB/decade
complex c at 160 deg, 100 kHz: upper -39.9 dBc, lower -39.6 dBc
test: finite volume vs modes, largest deviation 0.11 %
test: time simulation vs formula, largest deviation 0.20 %
test: sideband ratio on doubling the drive 4.003
neglected effects, change of thermal sideband:
 1e+02 Hz: finger ends -1.02 dB, die attach +3.46 dB, hot conductivity +1.60 dB
 1e+04 Hz: finger ends -0.15 dB, die attach -0.25 dB, hot conductivity +1.28 dB
 1e+06 Hz: finger ends -0.04 dB, die attach -0.00 dB, hot conductivity +1.36 dB
 conductivity factor used for hot case (T^-1.3) 0.790
 die-attach resistance used 400 m2 K/GW
 higher orders in drive (single pole, D*tau = 1) +0.25 dB
 heating at twice the 2 GHz carrier, relative to beat at 1 MHz: 2.25 %
 grey phonon mean free path 28 nm, over strip length 0.028
 drain voltage range 9.3 to 46.7 V
```
